# Why Seamless Graphene and Boron Nitride Cones Allow Different Angles: a program that tests the result

```python
"""
Result under test: a honeycomb sheet closes seamlessly round a cone only if
the removed wedge (deficit angle) is n*60 degrees; if every bond must join
unlike atoms (boron nitride), n must also be even.
Seamless: outside a bounded core, three neighbours per atom, hexagons only.
Graph tests use the bond length as unit. A cone made of N sectors of 60
degrees has n = 6 - N. Atoms on a cone have polar coordinates (r, phi), with
phi running over the total angle 360 degrees minus the deficit.
Loops: concentric closed chains of atoms round the apex, numbered from 1.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse.csgraph import shortest_path

ROOT3 = np.sqrt(3.0)


def honeycomb(extent=16):
    """Flat lattice, origin at a hexagon centre; species 0 and 1."""
    i, j = np.meshgrid(np.arange(-extent, extent + 1),
                       np.arange(-extent, extent + 1))
    centres = np.column_stack([(ROOT3 * (i + j / 2)).ravel(),
                               (1.5 * j).ravel()])
    first = centres + np.array([ROOT3 / 2, 0.5])
    second = centres + np.array([0.0, 1.0])
    species = np.repeat([0, 1], len(centres))
    return np.vstack([first, second]), species


def cone_contacts(r, phi, total):
    """Geodesic distances on the cone, and pairs closer than 1.2 bonds."""
    gap = np.abs(phi[:, None] - phi[None, :])
    gap = np.minimum(gap, total - gap)
    square = (r[:, None]**2 + r[None, :]**2
              - 2 * r[:, None] * r[None, :] * np.cos(gap))
    distance = np.where(gap < np.pi, np.sqrt(np.maximum(square, 0)),
                        r[:, None] + r[None, :])
    np.fill_diagonal(distance, np.inf)
    return distance < 1.2, distance


def well_bonded(near, distance, check):
    """Exactly three contacts, all at the proper bond length."""
    proper = np.abs(distance - 1) < 0.02
    return bool(check.sum() > 0 and np.all(near[check].sum(axis=1) == 3)
                and np.all(near[check] == proper[check]))


def can_alternate(near):
    """True if two species can be placed with unlike neighbours only."""
    colour = -np.ones(len(near), dtype=int)
    for start in range(len(near)):
        if colour[start] >= 0:
            continue
        colour[start] = 0
        stack = [start]
        while stack:
            atom = stack.pop()
            for other in np.flatnonzero(near[atom]):
                if colour[other] < 0:
                    colour[other] = 1 - colour[atom]
                    stack.append(other)
                elif colour[other] == colour[atom]:
                    return False
    return True


positions, species = honeycomb()

# --- Rotations that preserve the sets of bond directions -----------------
origin_atom = np.array([ROOT3 / 2, 0.5])
offsets = positions - origin_atom
neighbours = offsets[np.abs(np.linalg.norm(offsets, axis=1) - 1) < 1e-6]
one_way = np.degrees(np.arctan2(neighbours[:, 1], neighbours[:, 0])) % 360
both_ways = np.concatenate([one_way, (one_way + 180) % 360])


def preserved(directions):
    reference = sorted(np.round(directions).astype(int) % 360)
    return [t for t in range(1, 360) if
            sorted(np.round(directions + t).astype(int) % 360) == reference]


turns_any = preserved(both_ways)
turns_species = preserved(one_way)
assert turns_any == [60, 120, 180, 240, 300]
assert turns_species == [120, 240]

# --- Cut and join for many angles and several apex positions -------------
apexes = {"hexagon centre": (0.0, 0.0), "atom": (ROOT3 / 2, 0.5),
          "bond midpoint": (ROOT3 / 4, 0.75), "general point": (0.31, 0.17)}
scan_angles = range(5, 301, 5)
closing = {}
for name, apex in apexes.items():
    shifted = positions - np.array(apex)
    radius = np.linalg.norm(shifted, axis=1)
    angle = (np.arctan2(shifted[:, 1], shifted[:, 0]) - 0.1234) % (2 * np.pi)
    closing[name] = []
    for deficit in scan_angles:
        total = np.radians(360 - deficit)
        keep = (radius < 12) & (angle < total)
        r, phi = radius[keep], angle[keep]
        near, distance = cone_contacts(r, phi, total)
        if well_bonded(near, distance, (r > 3) & (r < 10.9)):
            closing[name].append(deficit)
assert closing["hexagon centre"] == [60, 120, 180, 240, 300]
assert closing["atom"] == [120, 240]
assert closing["bond midpoint"] == [180]
assert closing["general point"] == []


# --- Cones built from sectors: loops, rim turning, alternation -----------
def sector_cone(sectors, loops):
    radius = np.linalg.norm(positions, axis=1)
    angle = np.arctan2(positions[:, 1], positions[:, 0])
    height = radius * np.cos(angle - np.pi / 6)
    loop = np.floor(height / 1.5 + 1e-9).astype(int) + 1
    keep = (angle > 0) & (angle < np.pi / 3) & (loop <= loops)
    m = np.repeat(np.arange(sectors), keep.sum())
    r = np.tile(radius[keep], sectors)
    phi = np.tile(angle[keep], sectors) + m * np.pi / 3
    kind = (np.tile(species[keep], sectors) + m) % 2
    near, distance = cone_contacts(r, phi, sectors * np.pi / 3)
    return r, phi, np.tile(loop[keep], sectors), kind, near, distance


LOOPS = 8
alternates = {}
for sectors in range(1, 9):
    r, phi, loop, kind, near, distance = sector_cone(sectors, LOOPS)
    assert well_bonded(near, distance, (loop >= 2) & (loop < LOOPS))
    for k in range(2, LOOPS + 1):
        ring = near[np.ix_(loop == k, loop == k)]
        assert len(ring) == sectors * (2 * k - 1)
        assert np.all(ring.sum(axis=1) == 2)
        steps = shortest_path(ring.astype(float), unweighted=True, indices=0)
        assert np.all(np.isfinite(steps))
    rim_degree = near[loop == LOOPS].sum(axis=1)
    assert np.sum(rim_degree == 2) - np.sum(rim_degree == 3) == sectors
    outside = loop >= 2
    alternates[6 - sectors] = can_alternate(near[np.ix_(outside, outside)])
for n, possible in alternates.items():
    assert possible == (n % 2 == 0)


# --- Ring sizes in a core against the turning of its rim -----------------
def rim_count(rings):
    use = {}
    for ring in rings:
        for a, b in zip(ring, ring[1:] + ring[:1]):
            use[frozenset((a, b))] = use.get(frozenset((a, b)), 0) + 1
    rim = set().union(*[bond for bond, times in use.items() if times == 1])
    degree = {v: sum(v in bond for bond in use) for v in rim}
    two = sum(d == 2 for d in degree.values())
    three = sum(d == 3 for d in degree.values())
    return 6 - two + three


def core_alternates(rings):
    size = max(max(ring) for ring in rings) + 1
    bonds = np.zeros((size, size), dtype=bool)
    for ring in rings:
        for a, b in zip(ring, ring[1:] + ring[:1]):
            bonds[a, b] = bonds[b, a] = True
    return can_alternate(bonds)


cores = {
    "one pentagon": [[0, 1, 2, 3, 4]],
    "one square": [[0, 1, 2, 3]],
    "two pentagons": [[0, 1, 2, 3, 4], [0, 4, 5, 6, 7]],
    "three pentagons": [[0, 1, 4, 5, 2], [0, 2, 6, 7, 3], [0, 3, 8, 9, 1]],
    "two squares": [[0, 1, 2, 3], [3, 2, 4, 5]]}
core_result = {}
for name, rings in cores.items():
    assert rim_count(rings) == sum(6 - len(ring) for ring in rings)
    core_result[name] = (rim_count(rings), core_alternates(rings))
assert core_result["two pentagons"] == (2, False)
assert core_result["one square"] == (2, True)
assert core_result["two squares"] == (4, True)

# --- Like-atom bonds in a cone with one pentagon -------------------------
r, phi, loop, kind, near, distance = sector_cone(5, LOOPS)
first, second = np.nonzero(np.triu(near & (kind[:, None] == kind[None, :])))
straight_seam = len(first)
assert straight_seam == LOOPS
assert sorted(loop[first]) == list(range(1, LOOPS + 1))
assert np.all(loop[first] == loop[second])
assert len(set(kind[first])) == 1      # straight seam: one kind of pair only

exhaustive = {}
for loops in (1, 2):
    small = sector_cone(5, loops)[4]
    codes = np.arange(2**(len(small) - 1), dtype=np.int64)
    like = np.zeros(len(codes), dtype=np.int64)
    for a, b in zip(*np.nonzero(np.triu(small))):
        like += 1 - (((codes >> a) ^ (codes >> b)) & 1)
    exhaustive[loops] = (int(like.min()), int(np.sum(like == like.min())))
    assert exhaustive[loops] == (loops, 5 * (2**loops - 1))

# Shortest outward walks from hexagon to hexagon on the flat sheet.
walks = {(0, 0): 1}
for loops in range(1, 11):
    longer = {}
    for (p, q), ways in walks.items():
        for dp, dq in ((1, 0), (-1, 0), (0, 1), (0, -1), (1, -1), (-1, 1)):
            u, v = p + dp, q + dq
            if (abs(u) + abs(v) + abs(u + v)) // 2 == loops:
                longer[(u, v)] = longer.get((u, v), 0) + ways
    walks = longer
    assert sum(walks.values()) == 6 * (2**loops - 1)

# --- A 60 degree cone with unlike bonds only, closed by another seam -----
shifted = positions - np.array([0.5, ROOT3 / 2])
radius = np.linalg.norm(shifted, axis=1)
angle = (np.arctan2(shifted[:, 1], shifted[:, 0]) - np.pi / 2) % (2 * np.pi)
keep = (radius < 12) & (radius > 2) & (angle < np.radians(150))
half = int(keep.sum())
r = np.tile(radius[keep], 2)
phi = np.concatenate([angle[keep], np.radians(300) - angle[keep]])
near, distance = cone_contacts(r, phi, np.radians(300))
assert well_bonded(near, distance, (r > 3.1) & (r < 10.9))
assert can_alternate(near)
common = near.astype(int) @ near.astype(int)
np.fill_diagonal(common, 0)
squares = int(np.sum(np.triu(common >= 2))) // 2
assert squares > 0
seam_atoms = [v for v in range(half)
              if near[v, v + half] and phi[v] < np.radians(75)]
atom = min(seam_atoms, key=lambda v: abs(r[v] - 7))
partner = [v for v in seam_atoms if near[atom, v]][0]
opened = near.astype(float)
opened[partner, :] = opened[:, partner] = 0
opened[atom, atom + half] = opened[atom + half, atom] = 0
path = shortest_path(opened, unweighted=True, indices=atom)[atom + half]
large_ring = int(path) + 1
assert large_ring == 8


# --- Cone shape in space and bending energy ------------------------------
def half_angle(n):
    return np.arcsin(1 - n / 6)


shortening = {}
for n in (1, 2, 3):
    r, phi, loop, kind, near, distance = sector_cone(6 - n, LOOPS)
    turn = phi * 6 / (6 - n)
    alpha = half_angle(n)
    xyz = np.column_stack([r * np.sin(alpha) * np.cos(turn),
                           r * np.sin(alpha) * np.sin(turn),
                           r * np.cos(alpha)])
    a, b = np.nonzero(np.triu(near))
    far = (loop[a] >= 5) & (loop[b] >= 5)
    lengths = np.linalg.norm(xyz[a[far]] - xyz[b[far]], axis=1)
    shortening[n] = np.max(np.abs(lengths - 1))
    assert shortening[n] < 0.01

s, w, al = sp.symbols("s w alpha", positive=True)
surface = sp.Matrix([s * sp.sin(al) * sp.cos(w), s * sp.sin(al) * sp.sin(w),
                     s * sp.cos(al)])
ds, dw = surface.diff(s), surface.diff(w)
E, F, G = ds.dot(ds), ds.dot(dw), dw.dot(dw)
area = sp.sqrt(E * G - F**2)
normal = ds.cross(dw) / area
L, M, N = (normal.dot(surface.diff(s, 2)), normal.dot(ds.diff(w)),
           normal.dot(surface.diff(w, 2)))
curvature = (E * N - 2 * F * M + G * L) / (E * G - F**2)
density = sp.lambdify((s, w, al), curvature**2 * area / 2, "numpy")


def bending(n, rigidity, length, cutoff):
    alpha = half_angle(n)
    return (np.pi * rigidity * np.cos(alpha)**2 / np.sin(alpha)
            * np.log(length / cutoff))


for n in (1, 2, 4):
    integral = quad(lambda x: 2 * np.pi * density(x, 0.3, half_angle(n)),
                    1, 20, epsabs=1e-10)[0]
    assert abs(integral / bending(n, 1, 20, 1) - 1) < 1e-7

# --- Worked example: boron nitride cone, rough typical values ------------
bond = 0.145            # nm
rigidity = 1.0          # eV
like_cost = 1.0         # eV per like-atom bond, round model parameter
slant = 10.0            # nm
temperature = 1300.0    # K
core_allowance = 5.0    # eV, extra cost allowed for the square core
spacing = ROOT3 * bond
count = int(np.floor(slant / spacing + 0.5))
seam_energy = count * like_cost
bend60 = bending(1, rigidity, slant, bond)
bend120 = bending(2, rigidity, slant, bond)
thermal = constants.k * temperature / constants.e
entropy_term = thermal * np.log(5 * (2.0**count - 1))
tie_line = (bend120 - bend60) / slant
tie_line_core = (bend120 - bend60 + core_allowance) / slant


def excess(length):
    return (like_cost * length / spacing + bending(1, rigidity, length, bond)
            - bending(2, rigidity, length, bond) - core_allowance)


tie_length = brentq(excess, 1.0, 20.0)
assert excess(slant) > entropy_term

print("Turns keeping all bond directions (deg):", turns_any)
print("Turns keeping B-to-N directions (deg):", turns_species)
print("Scan of deficit: 5 to 300 deg in steps of 5 deg; closing angles:")
for name, found in closing.items():
    print(f"  apex at {name}: {found}")
print("n, deficit (deg), full aperture (deg), B/N can alternate:")
for n in range(1, 6):
    print(f"  {n}  {60 * n}  {2 * np.degrees(half_angle(n)):.1f}"
          f"  {alternates[n]}")
print("Saddles n = -1, -2, B/N can alternate:",
      alternates[-1], alternates[-2])
print("Core: n from rim count, B/N can alternate inside core:")
for name, (n, possible) in core_result.items():
    print(f"  {name}: {n}, {possible}")
print("One pentagon, loops: (fewest like bonds, number of such seams):")
print(" ", exhaustive)
print(f"Straight seam, {LOOPS} loops: like-atom bonds = {straight_seam}")
print(f"60 deg cone with unlike bonds only: squares in seam = {squares}")
print(f"  size of the large rings between them = {large_ring}")
for n in (1, 2, 3):
    print(f"Largest bond change by curvature, loops 5-8, n={n}:"
          f" {100 * shortening[n]:.2f} %")
print(f"Bond length (nm): {bond}")
print(f"Bending rigidity (eV): {rigidity}")
print(f"Cost per like-atom bond (eV): {like_cost}")
print(f"Slant length (nm): {slant}")
print(f"Growth temperature (K): {temperature:.0f}")
print(f"Seam spacing of like-atom bonds (nm): {spacing:.4f}")
print(f"Like-atom bonds in 60 deg cone: {count}")
print(f"Seam energy (eV): {seam_energy:.1f}")
print(f"Seam energy per length (eV/nm): {like_cost / spacing:.2f}")
print(f"Bending energy, 60 deg cone (eV): {bend60:.2f}")
print(f"Bending energy, 120 deg cone (eV): {bend120:.2f}")
print(f"Seam plus bending, 60 deg cone (eV): {seam_energy + bend60:.2f}")
print(f"Thermal energy kT (eV): {thermal:.3f}")
print(f"Upper limit on entropy term, minimal seams (eV): {entropy_term:.2f}")
print(f"Break-even seam line energy (eV/nm): {tie_line:.2f}")
print(f"Core allowance for the square (eV): {core_allowance}")
print(f"Break-even line energy with allowance (eV/nm): {tie_line_core:.2f}")
print(f"Slant length where 120 deg cone wins (nm): {tie_length:.2f}")
print("OK")
```

It prints:

```
Turns keeping all bond directions (deg): [60, 120, 180, 240, 300]
Turns keeping B-to-N directions (deg): [120, 240]
Scan of deficit: 5 to 300 deg in steps of 5 deg; closing angles:
  apex at hexagon centre: [60, 120, 180, 240, 300]
  apex at atom: [120, 240]
  apex at bond midpoint: [180]
  apex at general point: []
n, deficit (deg), full aperture (deg), B/N can alternate:
  1  60  112.9  False
  2  120  83.6  True
  3  180  60.0  False
  4  240  38.9  True
  5  300  19.2  False
Saddles n = -1, -2, B/N can alternate: False True
Core: n from rim count, B/N can alternate inside core:
  one pentagon: 1, False
  one square: 2, True
  two pentagons: 2, False
  three pentagons: 3, False
  two squares: 4, True
One pentagon, loops: (fewest like bonds, number of such seams):
  {1: (1, 5), 2: (2, 15)}
Straight seam, 8 loops: like-atom bonds = 8
60 deg cone with unlike bonds only: squares in seam = 3
  size of the large rings between them = 8
Largest bond change by curvature, loops 5-8, n=1: 0.03 %
Largest bond change by curvature, loops 5-8, n=2: 0.09 %
Largest bond change by curvature, loops 5-8, n=3: 0.23 %
Bond length (nm): 0.145
Bending rigidity (eV): 1.0
Cost per like-atom bond (eV): 1.0
Slant length (nm): 10.0
Growth temperature (K): 1300
Seam spacing of like-atom bonds (nm): 0.2511
Like-atom bonds in 60 deg cone: 40
Seam energy (eV): 40.0
Seam energy per length (eV/nm): 3.98
Bending energy, 60 deg cone (eV): 4.88
Bending energy, 120 deg cone (eV): 11.08
Seam plus bending, 60 deg cone (eV): 44.88
Thermal energy kT (eV): 0.112
Upper limit on entropy term, minimal seams (eV): 3.29
Break-even seam line energy (eV/nm): 0.62
Core allowance for the square (eV): 5.0
Break-even line energy with allowance (eV/nm): 1.12
Slant length where 120 deg cone wins (nm): 2.27
OK
```
